# How a tilted polarizer seeds reversal of an aligned perpendicular macrospin

## A spin that precesses and is pushed sideways

Take a unit magnetization vector $\mathbf m$ that points along its easy axis $+z$. For small deviations use the complex number $u=m_x+i m_y$, so that $|u|=\sin\theta$, where $\theta$ is the angle from $+z$. Suppose that two things act on the spin: precession about $z$ at the rate $\omega=\gamma H_K$, and a constant sideways push $\gamma h$ along $x$, switched on at $t=0$. Then

$$\dot u=i\gamma H_K u+\gamma h,\qquad u(0)=0 .$$

The right side vanishes at $u_*=-h/(iH_K)=ih/H_K$. Since $\frac{d}{dt}(u-u_*)=i\omega(u-u_*)$,

$$u(t)=u_*\left(1-e^{i\omega t}\right).$$

The spin moves on a circle through the origin. The circle has centre $u_*$ and radius $h/H_K$. The push does not carry the spin away, because precession turns the deviation before it can accumulate. It does displace the centre of precession, so a spin at $u=0$ is suddenly a distance $h/H_K$ from the point about which it turns.

If a weak additional torque makes the radius grow as $e^{\sigma t}$, the growth starts from $h/H_K$, although the true initial angle is zero. A tilted polarizer supplies both ingredients: its transverse part gives $h$, and its axial part gives the growth.

## Equation of motion and conventions

All fields are given in tesla, with the factor $\mu_0$ included, and $\gamma>0$. The effective anisotropy field $H_K$ includes demagnetization. The polarizer direction is

$$\mathbf p=(\sin\beta,\,0,\,-\cos\beta),$$

with small tilt $\beta$. It points nearly along $-z$, so positive current drives reversal from $+z$. With damping $\alpha$ and damping-like torque field $a>0$,

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times(H_K m_z\hat{\mathbf z})+\gamma a\,\mathbf m\times(\mathbf p\times\mathbf m)+\alpha\,\mathbf m\times\dot{\mathbf m}. \tag{1}$$

The spin is uniform, the temperature is zero, $a$ does not depend on angle, and the current is a sudden step.

If $\beta=0$ and $\mathbf m=\hat{\mathbf z}$, both $\mathbf m\times\hat{\mathbf z}$ and $\mathbf p\times\mathbf m$ vanish. The spin stays where it is at any current: the state may be unstable, but nothing displaces it.

## Linear motion with the tilt

Expand each term of (1) to first order in $u$, with $m_z=1-O(|u|^2)$.

For the anisotropy term, $\mathbf m\times\hat{\mathbf z}=(m_y,-m_x,0)$. Its contribution is $\gamma H_K m_z(-m_y,m_x,0)$, which becomes $i\gamma H_K u$.

For the spin torque, $\mathbf m\times(\mathbf p\times\mathbf m)=\mathbf p-(\mathbf m\cdot\mathbf p)\mathbf m$, and $\mathbf m\cdot\mathbf p=m_x\sin\beta-m_z\cos\beta$. The transverse part is therefore

$$\sin\beta-(m_x\sin\beta-m_z\cos\beta)u=\sin\beta+u\cos\beta+O(|u|^2).$$

The first term is the sideways push. The second points outward and feeds the precession.

For damping, $\mathbf m\times\dot{\mathbf m}\to\hat{\mathbf z}\times\dot{\mathbf m}$, whose transverse components are $(-\dot m_y,\dot m_x)$. This is $i\dot u$.

Collecting the terms and moving damping to the left gives

$$(1-i\alpha)\dot u=\gamma(a\cos\beta+iH_K)u+\gamma a\sin\beta. \tag{2}$$

Multiply by $(1+i\alpha)/(1+\alpha^2)$. The result is $\dot u=\lambda(u-u_*)$, with

$$\lambda=\frac{\gamma(1+i\alpha)(a\cos\beta+iH_K)}{1+\alpha^2},\qquad u_*=-\frac{a\sin\beta}{a\cos\beta+iH_K}. \tag{3}$$

Damping drops out of $u_*$ at given $a$, because the same factor multiplies both terms on the right of (2). Separating $\lambda=\sigma+i\Omega$,

$$\sigma=\gamma\frac{a\cos\beta-\alpha H_K}{1+\alpha^2},\qquad \Omega=\gamma\frac{H_K+\alpha a\cos\beta}{1+\alpha^2}. \tag{4}$$

Growth requires $a\cos\beta>\alpha H_K$. Define the overdrive as $r=a\cos\beta/(\alpha H_K)$, so the threshold is $r=1$.

## The effective initial angle

For a spin that starts exactly aligned, $u(0)=0$ and

$$u(t)=u_*(1-e^{\lambda t}),\qquad |u(t)|=|u_*|\,|e^{\lambda t}-1|. \tag{5}$$

The triangle inequality gives $e^{\sigma t}-1\le|e^{\lambda t}-1|\le e^{\sigma t}+1$. Replacing the last factor of (5) by $e^{\sigma t}$ thus makes an error of at most $e^{-\sigma t}$ relative to $e^{\sigma t}$. When $e^{\sigma t}\gg1$ but the angle is still small,

$$\theta(t)\simeq\theta_{\rm eff}e^{\sigma t},\qquad
\theta_{\rm eff}=|u_*|=\frac{a\sin\beta}{\sqrt{H_K^2+a^2\cos^2\beta}}. \tag{6}$$

This is the effective initial angle: the late exponential extrapolated back to $t=0$. For $a\cos\beta\ll H_K$,

$$\theta_{\rm eff}=\frac{a\sin\beta}{H_K}\left[1-\frac12\left(\frac{a\cos\beta}{H_K}\right)^2+\dots\right]\simeq\frac{a\sin\beta}{H_K}. \tag{7}$$

The numerator is the transverse torque field. Since $a\cos\beta/H_K=r\alpha$, the condition is $r\alpha\ll1$. Weak damping satisfies it at moderate overdrive, but a current far above threshold can violate it even when $\alpha$ is small.

The table shows where the approximation holds. Equation (1) was integrated in full with an eighth-order Runge–Kutta method, from exact alignment, at $r=2$ and $\beta=10^{-5}$ rad. The seed is $|u|e^{-\sigma t}$ at $\sigma t=8$, in units of $a\sin\beta/H_K$.

| $\alpha$ | integrated | from (6) |
|---:|---:|---:|
| 0.005 | 1.0001 | 1.0000 |
| 0.02 | 0.9993 | 0.9992 |
| 0.1 | 0.9803 | 0.9806 |
| 0.5 | 0.7070 | 0.7071 |

The remaining differences lie within the $e^{-8}\simeq3\times10^{-4}$ allowed by (5). At $\alpha=0.5$ the torque field equals $H_K$, and the simple ratio is too large by a factor $\sqrt2$.

Below threshold, $\sigma<0$ and, as long as the angle stays small enough for (2), the spin spirals into $u_*$. The tilt then produces only a small static deflection. Very close to $r=1$ the linear result is not decisive: for $\alpha=0.5$ and a tilt of $10^\circ$, the full equation (1) gives reversal from exact alignment at $r=0.99$, but not at $r=0.98$. In that case the displaced equilibrium itself loses stability between $r=0.986$ and $r=0.99$, so the threshold $r=1$ is exact only as the tilt goes to zero. The tilt supplies the displacement; the axial torque must still come close to cancelling the damping.

## Other starts and a field-like torque

If the spin starts at $u_0$ instead of zero, the solution is $u=u_*+(u_0-u_*)e^{\lambda t}$, and the seed becomes

$$\theta_{\rm eff}=|u_0-u_*|. \tag{8}$$

An initial misalignment and the tilt combine as vectors in the plane. They can reinforce or cancel; in the linear solution a spin that starts exactly at $u_*$ has no seed at all.

A field-like torque adds the field $b\mathbf p$ to $H_Km_z\hat{\mathbf z}$. Its axial part changes $H_K$ to $H_K-b\cos\beta$. Its transverse part gives $-\gamma b\sin\beta\,\hat{\mathbf z}\times\hat{\mathbf x}$, which is $-i\gamma b\sin\beta$ in complex form. Hence

$$\theta_{\rm eff}=\frac{\sin\beta\sqrt{a^2+b^2}}{\sqrt{a^2\cos^2\beta+(H_K-b\cos\beta)^2}}. \tag{9}$$

The two transverse torques are perpendicular, so they add in quadrature. The growth condition becomes $a\cos\beta>\alpha(H_K-b\cos\beta)$.

## From the seed to the equator

The linear solution fails once the angle is large. To continue, first solve (1) for $\dot{\mathbf m}$. Write it as $\dot{\mathbf m}=\mathbf T+\alpha\mathbf m\times\dot{\mathbf m}$, with $\mathbf T$ perpendicular to $\mathbf m$. Taking the cross product with $\mathbf m$ and using $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$ gives $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$. Therefore

$$\dot{\mathbf m}=\frac{\mathbf T+\alpha\mathbf m\times\mathbf T}{1+\alpha^2}. \tag{10}$$

In spherical coordinates the axial torques are

$$\mathbf T=\gamma\sin\theta\left(a\cos\beta\,\hat{\boldsymbol\theta}+H_K\cos\theta\,\hat{\boldsymbol\phi}\right).$$

Because $\mathbf m\times\hat{\boldsymbol\phi}=-\hat{\boldsymbol\theta}$, equation (10) gives

$$\dot\theta=\frac{\gamma\alpha H_K}{1+\alpha^2}\sin\theta\,(r-\cos\theta). \tag{11}$$

The transverse part of the polarizer would add $\gamma a\sin\beta(\cos\theta\cos\phi+\alpha\sin\phi)/(1+\alpha^2)$. Away from the equator this oscillates with the precession and largely averages out. Near the equator, where precession slows, its first part vanishes with $\cos\theta$ and its second is reduced by $\alpha$. Dropping it is an approximation for small tilt and weak damping.

At small angle (11) reduces to $\dot\theta=\sigma\theta$. A solution of (11) that starts at $\theta_{\rm eff}$ at $t=0$ therefore joins (6) with no shift of time. With $x=\cos\theta$, $d\theta/\sin\theta=-dx/(1-x^2)$, and the time to reach $m_z=0$ is

$$t_{\rm eq}=\frac{1+\alpha^2}{\gamma\alpha H_K}\int_0^{x_0}\frac{dx}{(1-x^2)(r-x)},\qquad x_0=\cos\theta_{\rm eff}.$$

Partial fractions give

$$\frac1{(1-x^2)(r-x)}=\frac{1}{2(r-1)(1-x)}+\frac1{2(r+1)(1+x)}-\frac1{(r^2-1)(r-x)}.$$

The integral is then

$$-\frac{\ln(1-x_0)}{2(r-1)}+\frac{\ln(1+x_0)}{2(r+1)}+\frac{\ln[(r-x_0)/r]}{r^2-1}.$$

For a small seed, $1-x_0\simeq\theta_{\rm eff}^2/2$, so $-\ln(1-x_0)\simeq2\ln(1/\theta_{\rm eff})+\ln2$. Elsewhere $x_0\to1$, which also requires $\theta_{\rm eff}^2\ll r-1$. The two $\ln2$ terms combine through $\frac12[(r-1)^{-1}+(r+1)^{-1}]=r/(r^2-1)$:

$$t_{\rm eq}\simeq\frac{1+\alpha^2}{\gamma\alpha H_K}\left[\frac{\ln(1/\theta_{\rm eff})}{r-1}+\frac{r\ln2+\ln[(r-1)/r]}{r^2-1}\right]. \tag{12}$$

The first term is $\ln(1/\theta_{\rm eff})/\sigma$. Halving the seed at fixed overdrive delays reversal by $\ln2/\sigma$. For $r>1$, (11) keeps $\dot\theta$ positive up to $\theta=\pi$, so the motion continues beyond the equator towards $-z$.

## A slow current rise weakens the seed

Let the torque field be $a f(t)$, with $f$ rising from 0 to 1. Let $\Lambda(t)$ be the time integral of the instantaneous $\lambda$. To leading order in $\alpha$ and $a/H_K$,

$$u(t)=\gamma a\sin\beta\;e^{\Lambda(t)}\int_0^t f(t')e^{-\Lambda(t')}dt'.$$

Integrate by parts with $\lambda\simeq i\omega$, where again $\omega=\gamma H_K$. The lower boundary term vanishes because $f(0)=0$. The upper one becomes negligible beside the growing part of $u$ at late times. What remains is $(i\omega)^{-1}\int f'(t')e^{-i\omega t'}dt'$, provided little growth or decay occurs during the ramp. For a linear ramp of duration $t_r$, $f'=1/t_r$, and the seed is multiplied by

$$F=\left|\frac{\sin(\omega t_r/2)}{\omega t_r/2}\right|. \tag{13}$$

A slow ramp moves the centre of precession gradually, and the spin follows it. Full integration at $\alpha=0.005$, $r=2$ gives $F=0.904$, $0.643$ and $0.307$ for ramps of $0.25$, $0.50$ and $0.75$ precession periods; (13) gives $0.900$, $0.637$ and $0.300$. At one full period the leading-order seed is zero, and the small terms neglected here decide what remains.

## A worked memory cell

Consider a disc with rough CoFeB/MgO parameters: diameter 30 nm, thickness $d=1.5$ nm, magnetization $M=1.0$ MA/m, $H_K=350$ mT and $\alpha=0.02$. The spin efficiency is $\eta=0.6$, the current density $J=11$ MA/cm² and the tilt $10^\circ$.

Each electron delivers on average $\eta\hbar/2$ of angular momentum, while the layer holds $Md/\gamma$ per area. The torque field is their rate ratio divided by $\gamma$:

$$a=\frac{\hbar\eta J}{2eMd}=14.48\ {\rm mT}.$$

Its transverse part is $14.48\sin10^\circ=2.515$ mT. The simple seed is $2.515/350=0.00718$ rad, or $0.41^\circ$; the correction in (6) lowers it by less than 0.1%. The overdrive is $14.48\cos10^\circ/(0.02\times350)=2.04$, and the threshold current density is 5.4 MA/cm². With $\gamma=1.761\times10^{11}$ rad/(s T), (4) gives $\sigma=1.28$ ns⁻¹ and a precession period of 102 ps.

The early angle does not rise steadily. Integration gives $\sin\theta=0.0169$ at 0.25 ns but $0.0086$ at 0.50 ns. These times are near 2.5 and 5 periods, where the two terms in (5) respectively add and oppose. At 2 ns the integrated value is 0.098, as is the linear one to that precision.

For (12), the prefactor is 0.812 ns and the two terms in brackets are 4.76 and 0.23. Their sum gives $t_{\rm eq}=4.05$ ns, and full integration from exact alignment also gives 4.05 ns. An untilted polarizer with the same axial torque, started at $\theta_{\rm eff}$, gives the same time. After twice this time the tilted case has $m_z=-0.99997$.

At fixed $a$, tilts of $1^\circ$ and $5^\circ$ give 5.69 and 4.49 ns. A larger tilt shortens the time through the logarithm of the seed, but it also weakens the axial torque through $\cos\beta$, which works the other way. From $1^\circ$ to $10^\circ$, the larger seed at unchanged axial torque would save about 1.7 ns; the weaker axial torque then gives back about 0.1 ns.

With $b=+0.3a$ the integrated time is 3.97 ns, and with $b=-0.3a$ it is 4.07 ns. Both signs enlarge the seed, but negative $b$ raises the axial field and hence the damping loss, which slightly outweighs the larger seed.

A 50 ps linear rise has $F=0.65$ and lengthens the integrated time to 4.41 ns.

## What a real cell changes

At room temperature the assumption of exact alignment fails for this cell. The energy barrier is $E_b=MH_KV/2=1.16$ eV, with $V$ the disc volume, or $45\,k_BT$ at 300 K. Near $+z$ the energy is $E_b(m_x^2+m_y^2)$. Equipartition gives $k_BT/2$ to each component, so the rms angle is $\sqrt{k_BT/E_b}=0.149$ rad, about 21 times the tilt seed. Put into (12), this angle gives 1.7 ns instead of 4.05 ns. That is the time for the rms angle, not the mean: averaging the time from (11) over the Boltzmann distribution of starting angles gives 1.9 ns. Noise during the pulse is not included. By (8), the tilt changes such a thermal seed by at most about 5%. In this warm cell the thermal angle, not the tilt, therefore sets most of the delay.

The classical thermal angle equals the tilt seed at about 0.7 K. Further cooling does not remove the initial spread, because a zero-point angle remains. A spin $S$ in its highest state has $\langle S_x^2+S_y^2\rangle=S$, hence an rms angle $1/\sqrt S$. Here $S=MV/(2\mu_B)=5.7\times10^4$, which gives 0.004 rad, over half the tilt seed.

Uniform rotation is also marginal. For a rough exchange stiffness $A=15$ pJ/m, the first nonuniform mode of a free-edged disc has an exchange field $2Ak^2/M=452$ mT, with $k^2$ obtained by diagonalizing the radial Laplacian. Its threshold, $\alpha(H_K+452\ {\rm mT})/\cos\beta=16.3$ mT, is above the applied 14.5 mT, so this estimate predicts no growth of that mode at small angle. It omits nonuniform dipolar fields. At large angle there is less protection: the domain-wall width $\pi\sqrt{2A/(MH_K)}=29$ nm is close to the diameter. The current's own circular field reaches 1.0 mT at the rim but averages to zero over a uniform disc.

The $10^\circ$ tilt is a deliberate choice for a nominally perpendicular reference layer. For a rough resistance–area product of 5 Ω µm² and a 1 nm barrier, the current needs 0.55 V, or 5.5 MV/cm, a heavy electrical load on the oxide. Heating is not modelled.

## Use in a simulation

For a zero-temperature run, keep the tilt in (1) and start at $\mathbf m=\hat{\mathbf z}$; the seed then arises by itself. The time step must resolve precession, because a coarse step can distort the much slower growth. For the axial torque of the cell above, a fourth-order Runge–Kutta method with 6 steps per period lowers the growth rate by about 40%; with 13 steps the error is near 1%. If the model has a collinear polarizer, start it at the angle (6), use $a\cos\beta$ as its torque field, and apply (13) for a linear ramp clearly shorter than one precession period. For the cell above and a 50 ps ramp, this gives 4.39 ns with a step current and 4.44 ns with the ramp kept, against 4.41 ns for the tilted run. Near a whole number of periods, where (13) vanishes, the replacement fails: at 102 ps it gives about 10 ns against 7.2 ns. This replacement reproduces the growth after the first few growth times, not the early oscillation in (5). For a warm device, draw the initial direction from the thermal distribution and include thermal noise throughout the pulse.
